# Why is $FDS-SDF$ the orbital gradient, and does triplet O₂ need one commutator per spin?

## Question

I want to converge an unrestricted Hartree–Fock (UHF) calculation on triplet O₂ by direct inversion in the iterative subspace (DIIS), with the error matrix $e=FDS-SDF$. The stationarity condition I know is that the occupied–virtual block of the Fock matrix vanishes. Why is that the same as $e=0$, when $e$ contains no orbitals? How is the norm of $e$ related to the orbital gradient, and is that gradient $2F_{ai}$ or $4F_{ai}$? Finally, with two spins, may I add the two commutators, or must I keep them apart?

## Answer

Keep the two commutators apart, and measure each in an orthonormal basis. Each is then the gradient of the energy for rotations of the orbitals of its own spin, whereas their sum is the gradient for one rotation applied to both spins together. The factor is 2 for a single spin and 4 for a closed shell.

### Conventions and statement

The nuclei are fixed. The basis consists of $L$ real, linearly independent functions $\chi_\mu$, so the overlap matrix $S$ is symmetric and positive definite. For each spin $\sigma=\alpha,\beta$, the columns of a real $L\times L$ matrix $C^\sigma$ are the orbitals, with $C^{\sigma T}SC^\sigma=1$. The first $N_\sigma$ columns form the occupied block $C_o^\sigma$. Indices $i,j$ label occupied orbitals, $a$ virtual orbitals, and $p,q$ either kind. "Triplet O₂" means a determinant of 16 electrons with $M_S=1$, so $N_\alpha=9$ and $N_\beta=7$.

The density matrix of one spin is

$$D^\sigma=C_o^\sigma C_o^{\sigma T},\qquad D^\sigma SD^\sigma=D^\sigma. \tag{1}$$

Let $h$ be the one-electron matrix and $(\mu\nu|\rho\tau)$ the Coulomb repulsion between the products $\chi_\mu\chi_\nu$ and $\chi_\rho\chi_\tau$. The Coulomb and exchange matrices are

$$J[D]_{\mu\nu}=\sum_{\rho\tau}(\mu\nu|\rho\tau)D_{\rho\tau},\qquad K[D]_{\mu\nu}=\sum_{\rho\tau}(\mu\rho|\nu\tau)D_{\rho\tau}.$$

With the nuclear repulsion $V_{nn}$, the Fock matrices and the energy are

$$F^\sigma=h+J[D^\alpha+D^\beta]-K[D^\sigma], \tag{2}$$

$$E=V_{nn}+\tfrac12\sum_\sigma\operatorname{tr}\big[(h+F^\sigma)D^\sigma\big]. \tag{3}$$

Latin indices on $F$ denote elements of $f=C^TFC$, the Fock matrix in the orbital basis. The spin label is dropped in equations that hold for each spin separately.

Fix one real matrix $X$ with $X^TSX=1$, for example $S^{-1/2}$, and use it for both spins. The error matrix and its form in this orthonormal basis are

$$e=FDS-SDF,\qquad \tilde e=X^TeX. \tag{4}$$

The Frobenius inner product is $\langle A,B\rangle=\operatorname{tr}(A^TB)$, and $\|A\|^2=\langle A,A\rangle$. Real orbital rotations are written as

$$C(\kappa)=C\exp(R),\qquad R_{ai}=\kappa_{ai},\quad R_{ia}=-\kappa_{ai}, \tag{5}$$

with all other elements of $R$ zero. This fixes the sign: a positive $\kappa_{ai}$ adds virtual orbital $a$ to occupied orbital $i$. Derivatives are taken at $\kappa=0$.

The result has three parts.

**(I)** $e^\sigma=0$ if and only if $F^\sigma_{ai}=0$ for all $a,i$.

**(II)** $\|\tilde e^\sigma\|^2=2\sum_{ia}|F^\sigma_{ai}|^2$.

**(III)** In UHF, $\partial E/\partial\kappa^\sigma_{ai}=2F^\sigma_{ai}$. For a closed shell, in which one $\kappa_{ai}$ rotates both spins, $\partial E/\partial\kappa_{ai}=4F_{ai}$.

If $g$ is the vector of all these derivatives, (II) and (III) combine to

$$\|g\|^2_{\rm UHF}=2\big(\|\tilde e^\alpha\|^2+\|\tilde e^\beta\|^2\big),\qquad \|g\|^2_{\rm closed}=8\,\|\tilde e\|^2. \tag{6}$$

The closed-shell formula uses the density of one spin, as in (1). Building the commutator from the total density $2D$ doubles it and turns the 2 in (II) into 8.

### Route 1: orbitals and determinants

**Step 1. Transform the commutator to the orbital basis.** Let $n$ be the diagonal matrix with $n_i=1$ and $n_a=0$, so that $D=CnC^T$. Then

$$C^TeC=(C^TFC)\,n\,(C^TSC)-(C^TSC)\,n\,(C^TFC)=fn-nf.$$

The $pq$ element is $F_{pq}(n_q-n_p)$. It vanishes when both orbitals are occupied or both are virtual. With the occupied orbitals listed first,

$$C^TeC=\begin{pmatrix}0&-f_{ov}\\ f_{vo}&0\end{pmatrix},\qquad f_{ov}=f_{vo}^T. \tag{7}$$

The matrix $C$ is invertible because $C^TSC=1$. Hence $e=0$ if and only if $f_{vo}=0$, which is (I).

When $f_{vo}=0$, the two diagonal blocks of $f$ can be diagonalised by rotations within the occupied space and within the virtual space, and these leave $D$ unchanged. Then $C^TFC=\varepsilon$ is diagonal. Multiplying by $C^{-T}=SC$ gives the self-consistent-field equation $FC=SC\varepsilon$.

**Step 2. Take the norm.** Put $O=X^{-1}C$. Since $S=X^{-T}X^{-1}$, we have $O^TO=C^TSC=1$, so $O$ is orthogonal. Moreover $C^TeC=O^T\tilde eO$, and orthogonal transformations preserve the Frobenius norm. Summing the squares of the elements of (7) gives

$$\|\tilde e\|^2=\|f_{vo}\|^2+\|f_{ov}\|^2=2\sum_{ia}|F_{ai}|^2.$$

This is (II). The right side does not contain $X$, so every orthonormalisation gives the same norm.

**Step 3. Vary the determinant.** Let $\Phi$ be the normalised determinant of the occupied spin orbitals and $\hat H$ the Hamiltonian, so that $E=\langle\Phi|\hat H|\Phi\rangle$. Under (5) the orbitals stay orthonormal, and an occupied one becomes

$$\varphi_i+\sum_a\kappa_{ai}\varphi_a+O(\kappa^2).$$

A determinant is linear in each of its orbitals. Therefore

$$\Phi(\kappa)=\Phi+\sum_\sigma\sum_{ia}\kappa^\sigma_{ai}\,\Phi_{i\sigma}^{a\sigma}+O(\kappa^2),$$

where $\Phi_{i\sigma}^{a\sigma}$ has orbital $a$ in the place of orbital $i$ of spin $\sigma$. Because $\hat H$ is Hermitian and all quantities are real, bra and ket contribute equally to the first-order energy:

$$E(\kappa)=E+2\sum_\sigma\sum_{ia}\kappa^\sigma_{ai}\,\langle\Phi_{i\sigma}^{a\sigma}|\hat H|\Phi\rangle+O(\kappa^2). \tag{8}$$

**Step 4. Evaluate the matrix element.** The Slater–Condon rule for determinants of orthonormal spin orbitals that differ in one orbital gives

$$\langle\Phi_{i\sigma}^{a\sigma}|\hat H|\Phi\rangle=h_{ai}+\sum_{\sigma'}\sum_{j\in\sigma'}(ai|jj)-\sum_{j\in\sigma}(aj|ij). \tag{9}$$

The exchange sum is restricted to spin $\sigma$ because the spin functions are orthogonal. Expand orbital $j$ in the basis and use $\sum_jC_{\mu j}C_{\nu j}=D_{\mu\nu}$. The two sums become the $ai$ elements of $J[D^\alpha+D^\beta]$ and $K[D^\sigma]$, so by (2) the right side of (9) is $F^\sigma_{ai}$. Equation (8) then gives $\partial E/\partial\kappa^\sigma_{ai}=2F^\sigma_{ai}$.

For a closed shell, $C^\alpha=C^\beta$, $F^\alpha=F^\beta=F$ and $\kappa^\alpha=\kappa^\beta=\kappa$. The chain rule adds the two spin contributions to $4F_{ai}$, which completes (III). One factor of 2 comes from bra and ket, and the other from the two spins.

### Route 2: projectors and the energy as a function of the density

This route starts from (3) and from symmetric matrices with $DSD=D$, and it uses no wave function.

**Step 1. Remove the metric.** Define

$$P=X^{-1}DX^{-T},\qquad \tilde F=X^TFX.$$

From $S=X^{-T}X^{-1}$ it follows that $P^2=X^{-1}DSDX^{-T}=P$. Thus $P$ is a symmetric projector, and so is $Q=1-P$, with $PQ=0$. Their ranges are the occupied and virtual spaces. Inserting $D=XPX^T$ into (4) gives

$$\tilde e=\tilde FP-P\tilde F=[\tilde F,P]. \tag{10}$$

**Step 2. Split the commutator.** Write $\tilde FP=(P+Q)\tilde FP$ and $P\tilde F=P\tilde F(P+Q)$. The terms $P\tilde FP$ cancel in the difference, leaving

$$\tilde e=Y-Y^T,\qquad Y=Q\tilde FP. \tag{11}$$

Here $Y$ is the part of the Fock operator that maps the occupied space into the virtual space. If $Y=0$, then $\tilde e=0$. Conversely, $Q\tilde eP=Y$, so $\tilde e=0$ forces $Y=0$. Since $X$ is invertible, this proves (I).

Because $PQ=0$, we have $Y^2=0$. The cross terms in the norm of (11) therefore vanish:

$$\|\tilde e\|^2=2\operatorname{tr}(Y^TY)-2\operatorname{tr}(Y^2)=2\|Y\|^2.$$

Choose any orthonormal bases $u_i$ and $u_a$ of the ranges of $P$ and $Q$. The elements of $Y$ between them are $u_a^T\tilde Fu_i=F_{ai}$, and its other elements are zero. This proves (II).

**Step 3. Differentiate the energy.** With $D^{\rm tot}=D^\alpha+D^\beta$, equations (2) and (3) give

$$E=V_{nn}+\operatorname{tr}(hD^{\rm tot})+\tfrac12\operatorname{tr}\big(J[D^{\rm tot}]D^{\rm tot}\big)-\tfrac12\sum_\sigma\operatorname{tr}\big(K[D^\sigma]D^\sigma\big).$$

The permutation symmetry of the integrals implies $\operatorname{tr}(J[A]B)=\operatorname{tr}(J[B]A)$ for symmetric $A$ and $B$, and likewise for $K$. Each quadratic term thus has two equal first-order contributions, which cancel its factor $\tfrac12$:

$$dE=\sum_\sigma\operatorname{tr}(F^\sigma\,dD^\sigma)=\sum_\sigma\operatorname{tr}(\tilde F^\sigma\,dP^\sigma). \tag{12}$$

**Step 4. Find the allowed variations.** Let $P(t)$ be a differentiable curve of symmetric projectors. Differentiating $P^2=P$ gives $\dot PP+P\dot P=\dot P$. Multiplying on both sides by $P$ yields $P\dot PP=0$, and multiplying on both sides by $Q$ yields $Q\dot PQ=0$. With $Z=Q\dot PP$, what remains is

$$\dot P=Z+Z^T=[A,P],\qquad A=Z-Z^T. \tag{13}$$

Conversely, every antisymmetric $A$ generates a curve of projectors, $\exp(tA)P\exp(-tA)$, whose tangent at $t=0$ is $[A,P]$. The allowed first-order variations are therefore the commutators of $P$ with antisymmetric matrices.

**Step 5. Read off the gradient.** By the cyclic property of the trace,

$$\operatorname{tr}\big(\tilde F[A,P]\big)=\operatorname{tr}\big(A[P,\tilde F]\big)=-\operatorname{tr}(A\tilde e)=\langle A,\tilde e\rangle.$$

Equations (12) and (13) then give

$$\frac{dE}{dt}=\langle A^\alpha,\tilde e^\alpha\rangle+\langle A^\beta,\tilde e^\beta\rangle. \tag{14}$$

So $\tilde e^\sigma$ is the gradient of $E$ with respect to the generator $A^\sigma$ in the Frobenius inner product. The choice $A^\sigma=-\tilde e^\sigma$ gives the slope $-\|\tilde e^\alpha\|^2-\|\tilde e^\beta\|^2$. The energy can therefore be lowered whenever either commutator is nonzero.

The rotation (5) corresponds to

$$A=\sum_{ia}\kappa_{ai}\,(u_au_i^T-u_iu_a^T).$$

By (11), $u_a^T\tilde eu_i=F_{ai}$ and $u_i^T\tilde eu_a=-F_{ai}$, so $\langle A,\tilde e\rangle=2\sum_{ia}\kappa_{ai}F_{ai}$. Independent generators for the two spins give $2F^\sigma_{ai}$. For a closed shell the two terms of (14) are equal and give $4F_{ai}$. This proves (III).

### What each route assumes

**Both routes** assume a real, linearly independent basis that stays fixed during the rotation, and a symmetric density for each spin that satisfies (1). Neither uses canonical orbitals, self-consistency, or a gap between occupied and virtual levels.

Parts (I) and (II) hold for any symmetric $F$. Part (III) requires, in addition, that $F$ be built from the same densities that enter the commutators. If $D$ is instead formed from solutions of $FC=SC\varepsilon$ and paired with that same $F$, then $f$ is diagonal. The commutator then vanishes by (7), whether or not the iteration has converged.

Part (II) also requires the orthonormal basis. For $X=S^{-1/2}$ we have $e=S^{1/2}\tilde eS^{1/2}$. In the eigenbasis of $S$, with eigenvalues $s_\mu$, this reads $e_{\mu\nu}=\sqrt{s_\mu s_\nu}\,\tilde e_{\mu\nu}$, and hence

$$s_{\min}\|\tilde e\|\le\|e\|\le s_{\max}\|\tilde e\|. \tag{15}$$

The two matrices vanish together, but the norm of the untransformed $e$ depends on the overlaps.

**Route 1** assumes that the energy is the expectation value, in a single determinant, of a Hermitian, spin-free Hamiltonian with one- and two-electron terms. It uses a full set of orthonormal virtual orbitals and the Slater–Condon rule. Through (9) it also proves Brillouin's theorem: both commutators vanish if and only if $\hat H$ does not couple $\Phi$ to any spin-conserving single excitation.

**Route 2** needs no determinant and no many-electron Hamiltonian. The Hartree–Fock form of the energy enters through (12) and, for a closed shell, through the equality $F^\alpha=F^\beta$. Parts (I) and (II) and the single-spin gradient $2F^\sigma_{ai}$ therefore hold for any differentiable function $E(D^\alpha,D^\beta)$, provided $F^\sigma$ is defined as its symmetric derivative by (12). This includes a differentiable spin-density functional with its Kohn–Sham matrices. The closed-shell factor 4 follows if, in addition, $E$ is symmetric under exchange of $D^\alpha$ and $D^\beta$, since then $F^\alpha=F^\beta$ at $D^\alpha=D^\beta$.

Route 2 also locates the role of idempotency. Equation (14) holds for rotations of any symmetric $P$, but Steps 2 and 4 use $P^2=P$. If $P$ has general eigenvalues $n_p$, evaluating (10) in its eigenbasis gives

$$\|\tilde e\|^2=\sum_{pq}(n_p-n_q)^2F_{pq}^2$$

in place of (II). Linear mixing produces such densities: for two projectors and $P=(1-b)P_1+bP_2$, expansion of the square gives $P-P^2=b(1-b)(P_1-P_2)^2$. This is nonzero for $0<b<1$ and $P_1\ne P_2$, so such a mixture does not satisfy (1).

### Triplet O₂: why the commutators must stay apart

Setting $A^\alpha=A^\beta$ in (14) shows that $\tilde e^\alpha+\tilde e^\beta$ is the gradient for a common rotation of both spins.

Consider restricted open-shell (ROHF) determinants, in which the occupied $\beta$ space lies inside the occupied $\alpha$ space. For O₂ they have seven closed orbitals $c$, two open orbitals $m$, and virtual orbitals $v$. Take the open orbitals to be a $\pi_g$ pair $x,y$. A common rotation turns one ROHF determinant into another. At a stationary point of the ROHF energy, therefore, $\tilde e^\alpha+\tilde e^\beta=0$. By (7), the three independent blocks of this condition are

$$F^\beta_{mc}=0,\qquad F^\alpha_{vm}=0,\qquad F^\alpha_{vc}+F^\beta_{vc}=0.$$

Equation (2) gives $F^\alpha-F^\beta=-K[D^\alpha-D^\beta]$, and $D^\alpha-D^\beta$ is the density of the two open orbitals. Define $\lambda_{vc}=(vx|cx)+(vy|cy)$, so that $F^\alpha_{vc}-F^\beta_{vc}=-\lambda_{vc}$. Solving for the two Fock elements and applying (II) and (III) gives

$$\frac{\partial E}{\partial\kappa^\alpha_{vc}}=-\lambda_{vc},\qquad \frac{\partial E}{\partial\kappa^\beta_{vc}}=+\lambda_{vc},\qquad \sum_\sigma\|\tilde e^\sigma\|^2=\sum_{vc}\lambda_{vc}^2. \tag{16}$$

Unless all these exchange sums vanish, the ROHF point has a zero summed commutator and a nonzero UHF gradient.

DIIS chooses weights $b_l$, with $\sum_lb_l=1$, that minimise the norm of the combined errors of the stored iterations $l$. With the summed commutator as the error, unit weight on a stored ROHF point would already attain the minimum, zero. Taking the pair $(\tilde e^\alpha,\tilde e^\beta)$ as the error vector gives instead

$$\sum_{ll'}b_lb_{l'}B_{ll'},\qquad B_{ll'}=\langle\tilde e^\alpha_l,\tilde e^\alpha_{l'}\rangle+\langle\tilde e^\beta_l,\tilde e^\beta_{l'}\rangle$$

as the quantity to minimise. By (6), each diagonal element $B_{ll}$ is half the squared UHF gradient of that iteration.

### A four-orbital model with numbers

Keep the pair $x,y$, each holding one $\alpha$ electron, and two axially symmetric orbitals $c,v$ of equal parity, which share one electron of each spin. The four orbitals are orthonormal. The other twelve electrons are frozen in an axially symmetric closed-shell core, absorbed into $h$. Reflections in planes through the molecular axis make the Fock elements between the two pairs vanish. On $x,y$ we have $P^\alpha=1$ and $P^\beta=0$, so both commutators reduce to $2\times2$ matrices on $c,v$.

In that space, let $w$ be $h$ plus the Coulomb field of the two $\pi_g$ electrons, and let $K_\pi$ be their exchange matrix. The model takes

$$w=\begin{pmatrix}0&\lambda/2\\ \lambda/2&\Delta\end{pmatrix},\qquad K_\pi=\begin{pmatrix}K_0&\lambda\\ \lambda&K_0\end{pmatrix},$$

with $(cc|cc)=(vv|vv)=U$, $(cc|vv)=U-2k$, $(cv|cv)=k$ and $(cc|cv)=(vv|cv)=0$. The assumed values are $\Delta$ = 20 eV, $\lambda$ = 0.8 eV, $K_0$ = 3 eV, $U$ = 15 eV and $k$ = 2 eV. All numbers below belong to this model.

The occupied orbital of spin $\sigma$ is $u_\sigma=(\cos\theta_\sigma,\sin\theta_\sigma)^T$, with virtual partner $(-\sin\theta_\sigma,\cos\theta_\sigma)^T$. An increment of $\theta_\sigma$ is then the $\kappa^\sigma_{ai}$ of (5). Up to a constant, the energy is $u_\alpha^T(w-K_\pi)u_\alpha+u_\beta^Twu_\beta$ plus the mutual repulsion $U-2k\sin^2(\theta_\alpha-\theta_\beta)$. Measured from its value $E_0$ at zero angles, it is

$$E-E_0=\Delta(\sin^2\theta_\alpha+\sin^2\theta_\beta)-\frac\lambda2(\sin2\theta_\alpha-\sin2\theta_\beta)-2k\sin^2(\theta_\alpha-\theta_\beta). \tag{17}$$

For equal angles this is $2\Delta\sin^2\theta$, so zero angles give the ROHF minimum. With $P^\sigma=u_\sigma u_\sigma^T$, equation (2) becomes

$$\tilde F^\sigma=w-\delta_{\sigma\alpha}K_\pi+(2U-5k)\,1+2k(P^\alpha+P^\beta)-(U-k)P^\sigma. \tag{18}$$

The table compares derivatives of (17) with Fock elements and commutators from (18). It does so at the ROHF point and at a trial point with $\theta_\alpha$ = 0.2 and $\theta_\beta$ = −0.1. Angles are in radians and entries in eV.

| Quantity | ROHF point | Trial point |
|---|---|---|
| $\partial E/\partial\theta_\alpha$ | -0.800 | 4.793 |
| $2F^\alpha_{ai}$ | -0.800 | 4.793 |
| $\partial E/\partial\theta_\beta$ | 0.800 | -0.931 |
| $2F^\beta_{ai}$ | 0.800 | -0.931 |
| $\lVert g\rVert/\sqrt2$ | 0.800 | 3.452 |
| $(\lVert\tilde e^\alpha\rVert^2+\lVert\tilde e^\beta\rVert^2)^{1/2}$ | 0.800 | 3.452 |
| $\lVert\tilde e^\alpha+\tilde e^\beta\rVert$ | 0 | 2.731 |

The first six rows agree in pairs, as (III) and (6) require. The last row vanishes at the ROHF point, where the two spin gradients are equal and opposite, as in (16).

On the line $\theta_\alpha=-\theta_\beta=\theta$, both derivatives of (17) vanish when

$$\Delta\sin2\theta-\lambda\cos2\theta-2k\sin4\theta=0.$$

The root $\theta$ = 0.0332 lies 26.6 meV below the ROHF point, a lowering that a convergence test on the summed commutator would miss. Another root, $\theta$ = 1.59, lies 40.0 eV above the ROHF point. Both commutators vanish at both roots, so their vanishing establishes stationarity without selecting the lowest solution.

Finally, express the same model in the nonorthogonal basis $\chi_1=c$, $\chi_2=s\,c+\sqrt{1-s^2}\,v$. For antisymmetric $2\times2$ matrices, (4) reduces to $e=\tilde e/\det X=\sqrt{1-s^2}\,\tilde e$, which lies within the bounds (15). With an assumed overlap $s$ = 0.99, the untransformed commutators at the ROHF point have a combined norm of 0.113 eV. The transformed ones have 0.800 eV for the same determinant, and this is the value that equals $\|g\|/\sqrt2$.